# Voltage noise at fixed electrode charge and the two elastances: a numerical check

```python
"""
Result under test: at fixed electrode charge Q and temperature T, with classical ions R,
    var V = kT * ( <S_f> - S_r ),
V(Q,R) = dU/dQ at frozen R   instantaneous voltage (electrons adjusted to Q and R)
S_f    = dV/dQ at frozen R   frozen-ion elastance
S_r    = d<V>/dQ             relaxed (isothermal) elastance
For a polar film of thickness L and area A (Gaussian units):
    S_f = 4 pi L/(A eps_inf),   S_r = 4 pi L/(A eps_0).
Film numbers use eV, nm and the elementary charge; the Gaussian e^2 is then
the Coulomb constant in eV nm, and an elastance comes out in volts per e.
The nonlinear test model uses dimensionless numbers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- nonlinear model: ion coordinate x, electronic shell s ----------
# E = a(Q-x-s)^2/2 + (k + c x^2)s^2/2 + b s^4/4 + w(x); s minimizes E
a, k, b, c = 3.0, 1.5, 0.8, 0.4
grid = np.linspace(-6.0, 6.0, 4001)
step = 2e-4


def single_well(x):
    return 0.3 * x**2 + 0.1 * x**4


def double_well(x):
    return (x**2 - 1.5**2)**2


def solve_shell(stiffness, force):
    """Solve stiffness*s + b*s^3 = force by Newton iteration."""
    s = np.zeros_like(force * stiffness)
    for _ in range(60):
        s = s - (stiffness * s + b * s**3 - force) / (stiffness + 3 * b * s**2)
    return s


def energy_and_voltage(Q, x, well):
    s = solve_shell(a + k + c * x**2, a * (Q - x))
    energy = (a * (Q - x - s)**2 / 2 + (k + c * x**2) * s**2 / 2
              + b * s**4 / 4 + well(x))
    return energy, a * (Q - x - s), s


def boltzmann(energy, kT):
    weight = np.exp(-(energy - energy.min()) / kT)
    return weight / weight.sum()


def mean_voltage(Q, kT, well):
    energy, voltage, _ = energy_and_voltage(Q, grid, well)
    return np.sum(boltzmann(energy, kT) * voltage)


def free_energy(Q, kT, well):
    energy = energy_and_voltage(Q, grid, well)[0]
    low = energy.min()
    return low - kT * np.log(np.sum(np.exp(-(energy - low) / kT)))


def fixed_charge_statistics(Q, kT, well):
    energy, voltage, _ = energy_and_voltage(Q, grid, well)
    prob = boltzmann(energy, kT)
    mean = np.sum(prob * voltage)
    variance = np.sum(prob * (voltage - mean)**2)
    up = energy_and_voltage(Q + step, grid, well)
    down = energy_and_voltage(Q - step, grid, well)
    # the voltage must be the energy derivative at frozen ions
    slope = (up[0] - down[0]) / (2 * step)
    assert np.sum(prob * abs(slope - voltage)) < 1e-6
    frozen = np.sum(prob * (up[1] - down[1])) / (2 * step)
    relaxed = (mean_voltage(Q + step, kT, well)
               - mean_voltage(Q - step, kT, well)) / (2 * step)
    force = (free_energy(Q + step, kT, well)
             - free_energy(Q - step, kT, well)) / (2 * step)
    assert abs(force - mean) < 1e-6
    return variance, frozen, relaxed


print("NONLINEAR MODEL (dimensionless, kT = 1)")
for name, well, Q in (("single well", single_well, 0.7),
                      ("double well", double_well, 0.2)):
    variance, frozen, relaxed = fixed_charge_statistics(Q, 1.0, well)
    assert abs(variance - (frozen - relaxed)) < 1e-5
    print(f"{name}, Q = {Q}: var V = {variance:.5f}")
    print(f"  <S_f> = {frozen:.5f}, S_r = {relaxed:.5f}, "
          f"difference = {frozen - relaxed:.5f}")
    if well is single_well:
        relaxed_warm = relaxed
    else:
        assert relaxed < 0 < variance


def minimized_voltage(Q):
    def gradient(x):
        _, voltage, s = energy_and_voltage(Q, np.array(x), single_well)
        return float(-voltage + 0.6 * x + 0.4 * x**3 + c * x * s**2)
    start = grid[np.argmin(energy_and_voltage(Q, grid, single_well)[0])]
    x_min = brentq(gradient, start - 0.02, start + 0.02, xtol=1e-14)
    return float(energy_and_voltage(Q, np.array(x_min), single_well)[1])


relaxed_min = (minimized_voltage(0.7 + step)
               - minimized_voltage(0.7 - step)) / (2 * step)
relaxed_cold = fixed_charge_statistics(0.7, 0.002, single_well)[2]
assert abs(relaxed_cold - relaxed_min) < 0.01
print(f"single well S_r: kT=1 {relaxed_warm:.5f}, kT=0.002 "
      f"{relaxed_cold:.5f}, minimized {relaxed_min:.5f}")


# Fixed-voltage counterpart: W(V,x) = min over Q of U - Q V
def charge_and_work(V):
    stiffness = k + c * grid**2
    s = solve_shell(stiffness, V)
    charge = grid + s + V / a
    work = (V**2 / (2 * a) + stiffness * s**2 / 2 + b * s**4 / 4
            + single_well(grid) - charge * V)
    return charge, work


def mean_charge(V):
    charge, work = charge_and_work(V)
    return np.sum(boltzmann(work, 1.0) * charge)


V_fixed = 0.5
charge, work = charge_and_work(V_fixed)
prob = boltzmann(work, 1.0)
charge_variance = np.sum(prob * (charge - np.sum(prob * charge))**2)
cap_frozen = np.sum(prob * (charge_and_work(V_fixed + step)[0]
                            - charge_and_work(V_fixed - step)[0])) / (2 * step)
cap_relaxed = (mean_charge(V_fixed + step)
               - mean_charge(V_fixed - step)) / (2 * step)
assert abs(charge_variance - (cap_relaxed - cap_frozen)) < 1e-5
print(f"fixed voltage V = {V_fixed}: var Q = {charge_variance:.5f}, "
      f"C_r = {cap_relaxed:.5f}, <C_f> = {cap_frozen:.5f}")

# ---------- polar film: rough values in the regime of caesium iodide ----------
temperature = 300.0      # K
thickness = 3.0          # nm
area = 4.0               # nm^2
eps_inf, eps_0 = 3.0, 5.6
energy_TO = 7.5          # meV, transverse optical quantum
sigma = 0.1              # uC/cm^2, electrode charge density
layers = 10
kT = const.k * temperature / const.e                              # eV
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9           # eV nm
spacing = thickness / layers
cell_volume = area * spacing
chi_e = (eps_inf - 1) / (4 * np.pi)
chi_i = (eps_0 - eps_inf) / (4 * np.pi)
layer_coupling = 5.0     # short-range coupling between neighbouring layers


def layer_fields(z):
    """Field in each layer (e/nm^2); z holds Q, ionic and electronic P."""
    return 4 * np.pi * (z[0] / area - z[1:layers + 1] - z[layers + 1:])


def film_energy(z):
    p, s = z[1:layers + 1], z[layers + 1:]
    density = (layer_fields(z)**2 / (8 * np.pi) + p**2 / (2 * chi_i)
               + s**2 / (2 * chi_e))
    return coulomb * cell_volume * (density.sum()
                                    + layer_coupling / 2 * np.sum(np.diff(p)**2))


size = 2 * layers + 1
unit = np.eye(size)
hessian = np.array([[film_energy(unit[i] + unit[j]) - film_energy(unit[i])
                     - film_energy(unit[j]) for j in range(size)]
                    for i in range(size)])


def film_voltage(fixed_values, free):
    """Relax the free variables, then add field times spacing over layers."""
    z = fixed_values.copy()
    z[free] = -np.linalg.solve(hessian[np.ix_(free, free)],
                               (hessian @ fixed_values)[free])
    return coulomb * spacing * layer_fields(z).sum()


ions = np.arange(1, layers + 1)
shells = np.arange(layers + 1, size)
S_f = film_voltage(unit[0], shells)
S_r = film_voltage(unit[0], np.arange(1, size))
voltage_row = np.array([film_voltage(unit[i], shells) for i in ions])
ion_hessian = (hessian[np.ix_(ions, ions)] - hessian[np.ix_(ions, shells)]
               @ np.linalg.solve(hessian[np.ix_(shells, shells)],
                                 hessian[np.ix_(shells, ions)]))
covariance = kT * np.linalg.inv(ion_hessian)
film_variance = voltage_row @ covariance @ voltage_row
vacuum_S = 4 * np.pi * coulomb * thickness / area
assert np.isclose(S_f, vacuum_S / eps_inf, rtol=1e-9)
assert np.isclose(S_r, vacuum_S / eps_0, rtol=1e-9)
assert np.isclose(film_variance, kT * vacuum_S * (1 / eps_inf - 1 / eps_0),
                  rtol=1e-9)
rms = np.sqrt(film_variance)

# sampling effort for a 5 percent error of S_r from one fixed-charge run
target = 0.05
samples = int(np.ceil(2 * ((S_f / S_r - 1) / target)**2))
rng = np.random.default_rng(7)
runs = 1000
draws = rng.standard_normal((runs * samples, layers))
voltages = (draws @ (np.linalg.cholesky(covariance).T @ voltage_row))
run_variances = voltages.reshape(runs, samples).var(axis=1, ddof=1)
estimates = S_f - run_variances / kT
observed_error = estimates.std(ddof=1) / S_r
assert abs(observed_error / target - 1) < 0.12   # about five standard errors
assert abs(estimates.mean() / S_r - 1) < 5 * target / np.sqrt(runs)

# quantum nuclei: uniform mode at fixed charge
stiffness_ratio = (np.linalg.eigvalsh(ion_hessian)[0]
                   / (coulomb * cell_volume / chi_i))
assert np.isclose(stiffness_ratio, eps_0 / eps_inf, rtol=1e-8)
energy_LO = energy_TO * np.sqrt(stiffness_ratio)
half_ratio = energy_LO * 1e-3 / (2 * kT)
quantum_factor = half_ratio / np.tanh(half_ratio)
h = 0.18
index = np.arange(-80, 81)
gap = index[:, None] - index[None, :]
kinetic = np.where(gap == 0, np.pi**2 / (6 * h**2),
                   (-1.0)**abs(gap) / (h**2 * np.where(gap == 0, 1, gap)**2))
levels, states = np.linalg.eigh(kinetic + np.diag((index * h)**2 / 2))
population = boltzmann(levels, 1 / (2 * half_ratio))
mean_square = np.sum(population * ((index * h)**2 @ states**2))
assert np.isclose(mean_square * 2 * half_ratio, quantum_factor, rtol=1e-6)

# mean state, breakdown, electrode screening, thickness fluctuations
charge_e = sigma * 1e-2 * area * 1e-18 / const.e
mean_V = S_r * charge_e
mean_field = mean_V / thickness * 10                  # MV/cm
breakdown = 1.0                                       # MV/cm, rough
screening = 0.05                                      # nm per electrode, rough
screening_S = 4 * np.pi * coulomb * 2 * screening / area
modulus = 20.0                                        # GPa, rough
thickness_rms = np.sqrt(const.k * temperature * thickness * 1e-9
                        / (modulus * 1e9 * area * 1e-18)) * 1e9
thickness_noise = mean_V * thickness_rms / thickness

# tunnelling leak: exponential transmission summed over parallel momenta,
# with the free electron mass and a one-band decay constant; a lighter mass or
# a two-band decay constant shortens the time by many orders of magnitude
barrier = 3.0                                         # eV, rough
kappa = np.sqrt(2 * const.m_e * barrier * const.e) / const.hbar * 1e-9
mode_sum = kappa / (4 * np.pi * thickness) * (1 + 1 / (2 * kappa * thickness))
numeric_sum = quad(lambda q: q / (2 * np.pi) * np.exp(
    -2 * thickness * (np.sqrt(kappa**2 + q**2) - kappa)), 0, 40)[0]
assert np.isclose(mode_sum, numeric_sum, rtol=1e-6)
conductance = (2 * const.e**2 / const.h * mode_sum * 1e18
               * np.exp(-2 * kappa * thickness))      # S/m^2
capacitance = const.epsilon_0 * eps_0 / (thickness * 1e-9)   # F/m^2
leak_time = capacitance / conductance

print("FILM, rough caesium-iodide-like inputs")
print(f"T = {temperature:.0f} K, kT = {kT * 1e3:.3f} meV")
print(f"L = {thickness} nm, A = {area} nm^2, layers = {layers}")
print(f"eps_inf = {eps_inf}, eps_0 = {eps_0}")
print(f"Coulomb constant e^2 = {coulomb:.5f} eV nm")
print(f"vacuum elastance 4 pi L/A = {vacuum_S:.4f} V/e")
print(f"frozen elastance S_f = {S_f:.4f} V/e")
print(f"relaxed elastance S_r = {S_r:.4f} V/e")
print(f"difference S_f - S_r = {S_f - S_r:.4f} V/e")
print(f"voltage variance = {film_variance:.5f} V^2")
print(f"rms voltage noise = {rms:.4f} V = {rms * 1e3:.1f} mV")
print(f"rms noise for 1 um^2 = {rms * np.sqrt(area / 1e6) * 1e3:.3f} mV")
print(f"relaxed capacitance = {capacitance * 100:.3f} uF/cm^2")
print(f"charge density = {sigma} uC/cm^2, Q = {charge_e:.5f} e")
print(f"mean voltage = {mean_V * 1e3:.2f} mV")
print(f"samples for {target * 100:.0f} % error of S_r = {samples}")
print(f"observed error in {runs} runs = {observed_error * 100:.2f} %")
print("SIZE OF NEGLECTED EFFECTS")
print(f"TO quantum = {energy_TO} meV, LO quantum = {energy_LO:.3f} meV")
print(f"x = {half_ratio:.4f}, quantum variance factor = {quantum_factor:.5f}")
print(f"mean field = {mean_field:.3f} MV/cm")
print(f"rough breakdown field = {breakdown} MV/cm, "
      f"ratio = {mean_field / breakdown:.3f}")
print(f"rms noise field, cell average = {rms / thickness * 10:.3f} MV/cm")
print(f"screening length per electrode = {screening} nm")
print(f"screening adds {screening_S:.4f} V/e to both elastances")
print(f"  relative to S_r: {screening_S / S_r * 100:.1f} %")
print(f"elastic modulus = {modulus} GPa, "
      f"rms thickness change = {thickness_rms * 1e3:.2f} pm")
print(f"voltage noise from thickness at fixed permittivity = {thickness_noise * 1e3:.3f} mV")
print(f"barrier = {barrier} eV, decay constant = {kappa:.3f} 1/nm")
print(f"tunnelling time (free mass, one band; not a film estimate) = {leak_time:.2e} s")
print("finished without a failed check")
```

Output:

```
NONLINEAR MODEL (dimensionless, kT = 1)
single well, Q = 0.7: var V = 0.64403
  <S_f> = 1.22947, S_r = 0.58544, difference = 0.64403
double well, Q = 0.2: var V = 3.04354
  <S_f> = 1.53667, S_r = -1.50687, difference = 3.04354
single well S_r: kT=1 0.58544, kT=0.002 0.48495, minimized 0.48470
fixed voltage V = 0.5: var Q = 0.67542, C_r = 1.51572, <C_f> = 0.84030
FILM, rough caesium-iodide-like inputs
T = 300 K, kT = 25.852 meV
L = 3.0 nm, A = 4.0 nm^2, layers = 10
eps_inf = 3.0, eps_0 = 5.6
Coulomb constant e^2 = 1.43996 eV nm
vacuum elastance 4 pi L/A = 13.5713 V/e
frozen elastance S_f = 4.5238 V/e
relaxed elastance S_r = 2.4235 V/e
difference S_f - S_r = 2.1003 V/e
voltage variance = 0.05430 V^2
rms voltage noise = 0.2330 V = 233.0 mV
rms noise for 1 um^2 = 0.466 mV
relaxed capacitance = 1.653 uF/cm^2
charge density = 0.1 uC/cm^2, Q = 0.02497 e
mean voltage = 60.50 mV
samples for 5 % error of S_r = 601
observed error in 1000 runs = 5.16 %
SIZE OF NEGLECTED EFFECTS
TO quantum = 7.5 meV, LO quantum = 10.247 meV
x = 0.1982, quantum variance factor = 1.01306
mean field = 0.202 MV/cm
rough breakdown field = 1.0 MV/cm, ratio = 0.202
rms noise field, cell average = 0.777 MV/cm
screening length per electrode = 0.05 nm
screening adds 0.4524 V/e to both elastances
  relative to S_r: 18.7 %
elastic modulus = 20.0 GPa, rms thickness change = 12.46 pm
voltage noise from thickness at fixed permittivity = 0.251 mV
barrier = 3.0 eV, decay constant = 8.874 1/nm
tunnelling time (free mass, one band; not a film estimate) = 1.18e+08 s
finished without a failed check
```
